Why a Gaussian-smoothed oxide barrier misplaces the inversion-electron density peak

**Q:** In my device simulation the electrons are classical particles, but they move in a Gaussian-smoothed potential instead of the sharp oxide step. They leave the interface, as I wanted. Yet their density does not peak where a Schrödinger solver puts it. Where should I begin?

**A:** With a well simple enough to solve both ways. Let x be the depth into the silicon, and take

V(x) = Vb for x < 0 (oxide),  V(x) = Fx for x > 0 (silicon).

F is a force; a field of 1 MV/cm gives F = 0.1 eV/nm. I take one parabolic band with mass m normal to the interface, the same m in the oxide, thick oxide, and so few electrons that Boltzmann occupation holds. The numbers are rough values for silicon (100) under SiO₂: Vb = 3.1 eV, m = 0.916 electron masses, 1 MV/cm and 300 K, so kT = 0.02585 eV and Vb/kT = 120.

Without any quantum correction the normalized density in the silicon is

n(x) = (F/kT) exp(−Fx/kT).

It peaks at the interface, and its mean depth is kT/F = 0.26 nm.

**Q:** What does the smoothing do to that?

**A:** It replaces V(x) by its average over a Gaussian of standard deviation a centred at x. Let φ be the standard normal density, Φ its cumulative integral, and u = x/a. Averaging V at the points x + at gives

Veff(x) = Vb ∫_{t<−u} φ(t) dt + F ∫_{t>−u} (x + at) φ(t) dt.

The first integral is Φ(−u). In the second, ∫_{t>−u} φ dt = Φ(u), and ∫_{t>−u} tφ dt = φ(u) because tφ = −dφ/dt. Hence

Veff(x) = Vb Φ(−u) + F[xΦ(u) + aφ(u)].

The barrier now has a tail inside the silicon, and that tail repels the electrons. The Boltzmann density exp(−Veff/kT) peaks where Veff is lowest. Differentiating,

dVeff/dx = −(Vb/a)φ(u) + F[Φ(u) + uφ(u) − uφ(u)] = FΦ(u) − (Vb/a)φ(u),

so the peak satisfies

φ(u)/Φ(u) = Fa/Vb.

There is one solution. The logarithmic derivative of the left side is −u − φ/Φ, which is clearly negative for u ≥ 0. For u < 0, every t below u has t/u > 1, so Φ(u) < (1/u)∫_{t<u} tφ dt = φ(u)/|u|. Thus φ/Φ > |u|, and the derivative is again negative. The slope of Veff changes from negative to positive at the solution, which is therefore a minimum.

When Fa is much smaller than Vb, Φ(u) is close to 1 and

x_peak ≈ a √(2 ln[Vb/(√(2π) Fa)]).

The field enters through a logarithm.

**Q:** Which a should I use? I have been treating it as a fitting parameter.

**A:** It can be derived, and the derivation also shows what the method leaves out. The partition function Z = Tr exp(−H/kT) is a sum over closed paths x(τ) of duration ħ/kT in imaginary time, each weighted by

exp{−(1/ħ)∫[m(dx/dτ)²/2 + V(x)] dτ}.

Split a path into its time average x̄, called the centroid, and its oscillations:

x(τ) = x̄ + Σ_j [A_j cos ω_jτ + B_j sin ω_jτ],  ω_j = 2πj kT/ħ,  j = 1, 2, …

The time average of each squared sine or cosine is 1/2, so the kinetic exponent is −Σ_j mω_j²(A_j² + B_j²)/(4kT). Each amplitude is therefore Gaussian with variance 2kT/(mω_j²). At any τ, cos² + sin² = 1, and the spread about the centroid is

a² = Σ_j 2kT/(mω_j²) = (2kT/m)(ħ/2πkT)² Σ_j 1/j² = ħ²/(12mkT),

since the last sum is π²/6. With the thermal wavelength λ = √(2πħ²/mkT) = 4.496 nm, a² = λ²/(24π) = 0.268 nm², and a = 0.518 nm.

For our well Fa/Vb = 0.0518/3.1 = 0.0167. The peak condition then gives u = 2.52, or x = 1.31 nm.

**Q:** So the width is right. What has been left out?

**A:** The order of two operations. Let V̄ be the time average of V along one path. The potential part of the weight is exp(−V̄/kT), so

Z = (1/λ) ∫ dx̄ ⟨exp(−V̄/kT)⟩,

where the brackets average over the Gaussian oscillations at fixed centroid. The factor 1/λ is what a free particle requires. The average of V̄ itself is Veff(x̄), because each point of the path is spread by a about x̄. Smoothing therefore makes the replacement

⟨exp(−V̄/kT)⟩ → exp(−⟨V̄⟩/kT).

The exponential is convex and lies above its tangent. With y = V̄/kT and mean y₀, e^(−y) ≥ e^(−y₀)[1 − (y − y₀)], and averaging gives ⟨e^(−y)⟩ ≥ e^(−y₀). The smoothed weight is never larger than the exact one.

The difference is small if V̄ varies by much less than kT from path to path. A harmonic well with ħω = kT is such a case. There Z = 1/(2 sinh ½), while the classical value is kT/ħω = 1. Smoothing raises the potential by mω²a²/2 = kT/24 and so multiplies the classical value by exp(−1/24). The classical Z is 4.2% too high; the smoothed one is 0.03% too low.

An oxide step of 120 kT is another matter. Suppose, with round numbers, that one path in ten touches the oxide at an average cost of 1 eV, and the others pay nothing. The exact weight is at least 0.9. The smoothed weight is exp(−0.1 eV/kT) = 0.02: the paths that avoid the wall have been charged for those that do not.

In the actual well I sampled 16,000 random closed paths, each with 256 time slices. For a centroid at 1.0 nm the exact weight is about 14 times the smoothed one.

**Q:** Does that also change how many electrons I get?

**A:** Yes. At a fixed Fermi level and low occupation the number of electrons is proportional to Z. Diagonalizing the Hamiltonian on a grid and summing exp(−E_i/kT) gives Z = 1.85×10⁻³. The classical integral is 31 times that. The smoothed integral is 0.24 times it, which corresponds to a free energy too high by kT ln(1/0.244) = 36 meV. Smoothing removes the classical excess and then overshoots.

**Q:** And where does Schrödinger's equation put the peak?

**A:** In the silicon, ψ″ = (2m/ħ²)(Fx − E)ψ. Define l = (ħ²/2mF)^(1/3) = 0.7465 nm, ε = E/(Fl) and z = x/l − ε. The equation becomes d²ψ/dz² = zψ, whose decaying solution is the Airy function Ai(z). In the oxide ψ grows towards the interface as exp(κx), with κ = √(2m(Vb − E))/ħ. Continuity of ψ and ψ′ at x = 0 requires

Ai′(−ε)/[l Ai(−ε)] = κ.

For an infinitely high wall ε = 2.338, the first zero of Ai(−ε). Near that zero Ai(−ε) ≈ (2.338 − ε)Ai′(−2.338), so to first order

ε ≈ 2.338 − 1/(κl).

The ground-state density peaks where Ai′(z) = 0, at z = −1.019. Thus

x_peak = l(ε − 1.019) ≈ 1.319 l − ħ/√(2mVb),

where E has been neglected beside Vb in κ. The numbers are 0.985 − 0.116 = 0.869 nm. The thermal sum over all states from the grid gives 0.867 nm. The second level lies 0.2934 − 0.1629 = 0.1305 eV higher, about 5 kT, and has little influence.

The smoothed peak at 1.31 nm is therefore 0.44 nm too deep. The full profiles, each normalized to one electron and given per nm, are:

x (nm): classical | Schrödinger | smoothed
0.5: 0.56 | 0.58 | 1.2×10⁻⁷
1.0: 0.081 | 0.75 | 0.41
1.5: 0.012 | 0.43 | 1.19
2.0: 0.0017 | 0.15 | 0.21
3.0: 0.00004 | 0.0069 | 0.0045

At 0.5 nm the true density is substantial, while the smoothed one has all but vanished.

**Q:** Would a higher barrier bring the two together?

**A:** At 1 MV/cm it drives them apart. With field and width held fixed, barriers of 1.5, 3.1 and 10 eV put the Schrödinger peak at 0.81, 0.87 and 0.92 nm, and the smoothed peak at 1.15, 1.31 and 1.53 nm. The wave function leaks less into a higher barrier, so its peak approaches the hard-wall value of about 0.98 nm and stops there. The smoothed peak keeps moving out as √(ln Vb), because a higher barrier has a higher tail.

**Q:** You obtained a density of centroids. My detector, so to speak, finds electrons, not path averages. Is that a second error?

**A:** It is, but a small one here. The electron density is the distribution of the points x(τ) on the weighted paths; the centroid density is the distribution of their averages. The two share the same mean, because averaging x(τ) over τ gives x̄. Their shapes can differ.

The exact centroid density ρ_c can be found without sampling. A term −isx added to the exponent of every path averages to −isx̄, so

∫ρ_c(x̄) exp(−isx̄) dx̄ = Tr exp(−H/kT − isx).

I evaluated the trace in a basis of eigenstates and inverted the Fourier transform. The peak lies at 0.90 nm. The sequence is then 0.87 nm for electrons, 0.90 nm for exact centroids and 1.31 nm for smoothed centroids. Of the 0.44 nm, about 0.03 nm comes from reading centroids as electrons and 0.41 nm from averaging in the exponent.

**Q:** Then the smoothed peak should be too deep at every field. In weak inversion I seem to find the opposite.

**A:** The one-valley model does the same. At 300 K and fixed a = 0.518 nm:

Field (MV/cm): Schrödinger peak | smoothed peak | smoothed/Schrödinger electron count
0.05: 2.02 nm | 1.82 nm | 0.94
0.1: 1.75 nm | 1.71 nm | 0.88
0.3: 1.31 nm | 1.53 nm | 0.68
1: 0.87 nm | 1.31 nm | 0.24
2: 0.67 nm | 1.16 nm | 0.05

The peaks coincide near 0.12 MV/cm. In silicon itself the other valleys, left out here, matter at weak fields: at 0.1 MV/cm they hold more than half of the electrons and move the Schrödinger peak to 2.30 nm. With the same a for every valley, the coincidence then lies between 0.2 and 0.3 MV/cm. If each valley is instead given the width that its own mass implies, the smoothed peak at 0.1 MV/cm is too deep, at 3.30 nm, while at 0.2 MV/cm it is slightly too shallow, at 1.60 against 1.69 nm. The table therefore describes the model, not a silicon device in weak inversion. The count ratio stays below 1 throughout, as the convexity argument demands. A peak too near the interface does not mean too little repulsion overall.

To see the reason, remove the field and keep the wall. For a hard wall the thermal density follows from the free-particle kernel minus its mirror image, which makes the kernel vanish at the wall. The image lies a distance 2x away, and the kernel falls with distance d as exp(−mkTd²/2ħ²). So

n/n_bulk = 1 − exp(−2mkTx²/ħ²) = 1 − exp(−x²/6a²).

The smoothed finite barrier gives instead

n/n_bulk = exp[−(Vb/kT)Φ(−x/a)].

The hard wall reaches 10%, 50% and 90% of the bulk density at 0.41, 1.06 and 1.92 nm; the smoothed barrier does so at 1.07, 1.31 and 1.62 nm. Its edge is too steep. Close in, smoothing a finite barrier depletes more than an infinite wall would. Far out it depletes less, because its deficit falls roughly as exp(−x²/2a²) instead of exp(−x²/6a²).

A weak field puts the peak in that outer region. If the ramp varies slowly over a distance a, it multiplies the wall profile by exp(−Fx/kT), and the peak lies where d ln n/dx of the wall profile equals F/kT. The two peaks then coincide when the two slopes are equal:

(u/3)/[exp(u²/6) − 1] = (Vb/kT)φ(u).

The outer root is u ≈ 3.28. The corresponding force, F = Vbφ(u)/a, is a field of 0.11 MV/cm, close to the full result although this estimate uses a hard wall. As F tends to zero, the leading terms are a√(6 ln(1/F)) for the hard wall and a√(2 ln(1/F)) for smoothing, so the smoothed peak falls behind. Between 1 and 3 MV/cm the Schrödinger peak contracts slightly faster than F^(−1/3), because the leakage length is subtracted from 1.319 l, while the smoothed peak contracts only about half as fast on a logarithmic scale.

**Q:** Can I not just refit a?

**A:** For one quantity at one field, yes. Leaving aside useless solutions wider than 10 nm, restoring the peak takes a = 0.58 nm at 0.05 MV/cm, 0.32 nm at 1 MV/cm and 0.26 nm at 2 MV/cm. To restore the electron count at 1 MV/cm it must be 0.36 nm, which is not the value that restores the peak. No single width serves all these cases.

**Q:** How much of this survives in a real transistor?

**A:** For channel doping up to about 10¹⁸ cm⁻³ a surface field of 1 MV/cm belongs to strong inversion; near 3×10¹⁸ cm⁻³ the depletion charge alone gives about that field at threshold. The ratio of permittivities, 11.7/3.9, makes the oxide field 3 MV/cm, below a breakdown strength of very roughly 10 MV/cm. Of the assumptions whose effect on the Schrödinger peak I computed, the fixed triangular well matters most: in a real device the inversion charge screens the field. I therefore solved the Schrödinger and Poisson equations self-consistently, with the surface field held at 1 MV/cm and 5×10¹² electrons per cm², including Fermi statistics and the other silicon valleys. With each valley keeping its silicon mass in the oxide, the Schrödinger peak moves to 1.03 nm, a value that refining the grid changes by less than 0.005 nm. The smoothed peak, taken in the same band bending, moves to 1.39 nm, so the error shrinks from 0.44 to about 0.36 nm. If the smoothed charge sets its own band bending, as in a device simulation, its peak lies at 1.36 nm and the error is about 0.34 nm. An oxide mass of 0.5 for all valleys puts the Schrödinger peak at 1.06 nm instead. The Fermi level lies about 4 meV above the lowest subband (less than 1 meV with an oxide mass of 0.5); Boltzmann occupation is thus only a rough description at this density.

The other effects I computed, taken one at a time in the triangular well, are smaller. At 1 MV/cm the other valleys hold about 7% of the electrons if each valley keeps its silicon mass in the oxide, or about 12% with an oxide mass of 0.5, and move the Schrödinger peak by 0.01 nm. An oxide mass of 0.5 moves it to 0.90 nm. The oxide field moves either peak by less than 0.01 nm. A semiclassical (WKB) estimate of the transmission through 2 nm of oxide is about 10⁻¹⁰. Nonparabolicity, with a rough coefficient of 0.5 per eV, is a relative correction of at most about 0.5 × 0.163 = 0.08 in the silicon for the ground state, reached at the interface, where the kinetic energy E − V is largest; I did not compute how far it moves the peak. Image forces, exchange and interface roughness are not included.

Temperature matters more for the comparison. At 400 K the Schrödinger peak of the one-valley well hardly moves, from 0.87 to 0.86 nm, because the ground state still dominates. With the other valleys included, which then hold about 16% of the electrons (about 25% with an oxide mass of 0.5), it also moves by only about 0.01 nm. The smoothed peak comes in to 1.16 nm, because a falls as T^(−1/2). The smoothed peak follows the thermal spread of free paths, whereas at this field the true one follows the size of a bound state.
